# The constant term in the vibrational energy of a diatomic molecule

## Problem

A diatomic molecule with reduced mass \(\mu\) vibrates without rotating (\(J=0\)) in a smooth potential \(V(r)\) with its minimum at \(r_e\). Energies are measured from that minimum, so \(V(r_e)=0\). Near the bottom of the well the levels are described by

\[
G(v)=Y_{00}+\omega\,n-\omega x\,n^2+\dots,\qquad n=v+\tfrac12 ,
\]

and the rotational constant in level \(v\) by \(B_v=B_e-\alpha n+\dots\), with \(B_e=\hbar^2/(2\mu r_e^2)\). The symbol \(\omega x\) denotes one constant, and \(B_e,\omega,\alpha,\omega x\) are all energies, quoted in cm\(^{-1}\) after division by \(hc\).

Find \(Y_{00}\) in terms of these four constants, to leading order in \(\hbar\). Then find what share of the zero-point energy of H\(_2\) it supplies.

The potential is that of one isolated electronic state, and nonadiabatic, adiabatic and relativistic corrections are left out. With \(J=0\), the function \(\psi(r)\), defined as \(r\) times the radial wavefunction, obeys the one-dimensional equation

\[
-\frac{\hbar^2}{2\mu}\psi''+V\psi=E\psi .
\]

It is assumed to be negligible near \(r=0\).

## A tempting solution

Take the Bohr–Sommerfeld condition with its half-integer,

\[
\frac{1}{\pi\hbar}\int_{r_1}^{r_2}\sqrt{2\mu(E-V)}\,dr=n ,
\]

where \(r_1,r_2\) are the turning points. Expand the potential in \(x=(r-r_e)/r_e\):

\[
V=a_0x^2(1+a_1x+a_2x^2+\dots).
\]

The curvature fixes \(a_0\). Since \(V''(r_e)=2a_0/r_e^2=\mu\omega^2/\hbar^2\) and \(\mu r_e^2/\hbar^2=1/(2B_e)\),

\[
a_0=\frac{\omega^2}{4B_e}.
\]

The integral becomes elementary in a variable \(z\) that makes the potential a pure square, \(V=a_0z^2\). Expanding the square root gives

\[
z=x\sqrt{1+a_1x+a_2x^2}=x+\frac{a_1}{2}x^2+\left(\frac{a_2}{2}-\frac{a_1^2}{8}\right)x^3+\dots
\]

To invert this, write \(x=z+c_2z^2+c_3z^3+\dots\) and require the coefficients of \(z^2\) and \(z^3\) to vanish:

\[
c_2+\frac{a_1}{2}=0,\qquad c_3+a_1c_2+\frac{a_2}{2}-\frac{a_1^2}{8}=0 .
\]

Therefore

\[
c_2=-\frac{a_1}{2},\qquad c_3=\frac{5a_1^2}{8}-\frac{a_2}{2}.
\]

The turning points are \(z=\pm Z\) with \(Z=\sqrt{E/a_0}\), and \(dr=r_e(1+2c_2z+3c_3z^2+\dots)\,dz\). The term odd in \(z\) integrates to zero. With \(z=Z\sin\theta\) the other two integrals are

\[
\int_{-Z}^{Z}\!\sqrt{E-a_0z^2}\,dz=\frac{\pi E}{2\sqrt{a_0}},\qquad
\int_{-Z}^{Z}\!z^2\sqrt{E-a_0z^2}\,dz=\frac{\pi E^2}{8a_0^{3/2}} .
\]

Using \(\sqrt{2\mu}\,r_e/\hbar=1/\sqrt{B_e}\) and \(\sqrt{a_0}=\omega/(2\sqrt{B_e})\), the condition reads

\[
\frac{1}{\sqrt{B_e}}\left[\frac{E}{2\sqrt{a_0}}+\frac{3c_3E^2}{8a_0^{3/2}}\right]
=\frac{E}{\omega}+\frac{3c_3B_eE^2}{\omega^3}=n .
\]

In the small second term \(E\) may be replaced by \(\omega n\), so

\[
E=\omega n-3c_3B_e\,n^2,\qquad
\omega x=3c_3B_e=B_e\left(\frac{15a_1^2}{8}-\frac{3a_2}{2}\right).
\]

No constant appears. The tempting conclusion is that \(Y_{00}=0\) and that the zero-point energy is \(\omega/2-\omega x/4\).

This can be tried on H\(_2\). A full configuration-interaction potential in the cc-pVTZ basis has \(\omega=4410.58\) and \(\omega x=124.09\) cm\(^{-1}\), which gives

\[
\frac{4410.58}{2}-\frac{124.09}{4}=2174.3\ \text{cm}^{-1}.
\]

Direct numerical solution of the radial equation in the same potential gives \(2182.7\) cm\(^{-1}\). About 8 cm\(^{-1}\) is missing.

## Where it goes wrong

The integrals are correct, and so is the expression for \(\omega x\). The fault lies in the order to which the quantization condition was used.

Count powers of \(\hbar\) at fixed \(v\). The quantum \(\omega\) is \(\hbar\) times a classical frequency, while \(B_e\) is proportional to \(\hbar^2\). The anharmonic term \(\omega x\,n^2\) is therefore of order \(\hbar^2\). The condition used above is the start of a series whose next term, written on the scale of the action \(\oint p\,dr\), is also of order \(\hbar^2\). An action shift \(\delta\) changes the energy by \(\delta\) times the classical frequency divided by \(2\pi\), so this omitted term shifts the energy at order \(\hbar^2\) too. Keeping \(\omega x\,n^2\) while dropping that shift is inconsistent.

Two circumstances hide the error. For a harmonic well the omitted term vanishes, as will be seen below. For an anharmonic well its leading part is the same for every low level, so it cancels from level differences.

## The quantization condition to second order

Write \(\psi'/\psi=iP/\hbar\). Then \(\psi''/\psi=iP'/\hbar-P^2/\hbar^2\), and the Schrödinger equation becomes

\[
P^2-i\hbar P'=p^2,\qquad p^2=2\mu(E-V).
\]

Insert \(P=p+\hbar P_1+\hbar^2P_2+\dots\). The first two orders in \(\hbar\) give

\[
2pP_1-ip'=0,\qquad 2pP_2+P_1^2-iP_1'=0 .
\]

Hence \(P_1=ip'/(2p)\). Its derivative and square are

\[
iP_1'=-\frac{p''}{2p}+\frac{p'^2}{2p^2},\qquad P_1^2=-\frac{p'^2}{4p^2},
\]

so that

\[
P_2=\frac{iP_1'-P_1^2}{2p}=-\frac{p''}{4p^2}+\frac{3p'^2}{8p^3}.
\]

This expansion fails at the turning points, where \(p=0\). It can be used on a counterclockwise contour in the complex \(r\) plane that encircles both turning points at a distance. The bound state \(v\) has \(v\) nodes between the turning points, and the contour is chosen to enclose no other zeros of \(\psi\). Each simple zero contributes \(2\pi i\) to \(\oint(\psi'/\psi)\,dr\), so

\[
\oint P\,dr=\frac{\hbar}{i}\,2\pi i\,v=2\pi\hbar v .
\]

The sign of \(p\) follows from the decay of \(\psi\). To the right of the well \(\psi'/\psi\) is negative, to the left it is positive, so \(p\) is positive imaginary on the right and negative imaginary on the left. Cut the plane between the turning points. This branch then equals \(+|p|\) just below the cut and \(-|p|\) just above it. The contour runs rightward below and leftward above, and both sides contribute equally:

\[
\oint p\,dr=2\int_{r_1}^{r_2}|p|\,dr .
\]

The same doubling holds for \(\oint (V''/p)\,dr\).

The function \(p^2\) has two simple zeros inside the contour, so \(p\) winds once around the origin and \(\oint(p'/p)\,dr=2\pi i\). The first correction is therefore

\[
\hbar\oint P_1\,dr=\frac{i\hbar}{2}\,2\pi i=-\pi\hbar .
\]

Moved to the right-hand side, it turns \(v\) into \(v+\tfrac12\).

For the second correction, integrate by parts. Because \(p\) is single-valued on the contour, the integral of \((p'/p^2)'=p''/p^2-2p'^2/p^3\) vanishes, and

\[
\oint P_2\,dr=\left(-\frac24+\frac38\right)\oint\frac{p'^2}{p^3}\,dr=-\frac18\oint\frac{p'^2}{p^3}\,dr .
\]

Differentiating \(p^2\) gives \(pp'=-\mu V'\), so \(p'^2/p^3=\mu^2V'^2/p^5\). Also \((p^{-3})'=-3p'/p^4=3\mu V'/p^5\). A second integration by parts yields

\[
\oint\frac{V'^2}{p^5}\,dr=\frac{1}{3\mu}\oint V'\,(p^{-3})'\,dr=-\frac{1}{3\mu}\oint\frac{V''}{p^3}\,dr .
\]

Finally \(\partial p/\partial E=\mu/p\) gives \(\partial(1/p)/\partial E=-\mu/p^3\). Collecting factors,

\[
\oint P_2\,dr=\frac{\mu}{24}\oint\frac{V''}{p^3}\,dr=-\frac{1}{24}\frac{d}{dE}\oint\frac{V''}{p}\,dr .
\]

The condition to second order is

\[
\oint p\,dr-\frac{\hbar^2}{24}\frac{d}{dE}\oint\frac{V''}{p}\,dr=2\pi\hbar\,n .
\]

For a harmonic well \(V''\) is constant and \(\oint dr/p\) is the classical period divided by \(\mu\). That period does not depend on energy, so the new term is zero.

## Evaluating the missing term

Let \(K(E)=\oint (V''/p)\,dr\). Its derivative is needed at small \(E\), where it is a constant to leading order. In terms of \(x\),

\[
V''=\frac{a_0}{r_e^2}\,(2+6a_1x+12a_2x^2+\dots),
\]

and therefore

\[
K=\frac{2a_0}{\sqrt{2\mu}\,r_e}\int_{-Z}^{Z}\frac{(2+6a_1x+12a_2x^2)\,(dx/dz)}{\sqrt{E-a_0z^2}}\,dz .
\]

Substitute \(x=z+c_2z^2\) and \(dx/dz=1+2c_2z+3c_3z^2\) in the numerator. Its constant part is 2, and its linear part integrates to zero. The coefficient of \(z^2\) has three sources:

- the constant 2 times \(3c_3\), which gives \(6c_3\);
- the term \(6a_1x\), which gives \(6a_1(c_2+2c_2)=18a_1c_2\);
- the term \(12a_2x^2\), which gives \(12a_2\).

With the values of \(c_2\) and \(c_3\) the sum is

\[
\frac{15a_1^2}{4}-3a_2-9a_1^2+12a_2=3\left(3a_2-\frac{7a_1^2}{4}\right).
\]

The two integrals required are

\[
\int_{-Z}^{Z}\frac{dz}{\sqrt{E-a_0z^2}}=\frac{\pi}{\sqrt{a_0}},\qquad
\int_{-Z}^{Z}\frac{z^2\,dz}{\sqrt{E-a_0z^2}}=\frac{\pi E}{2a_0^{3/2}} .
\]

The first is independent of \(E\) and drops out of the derivative. The second gives

\[
\frac{dK}{dE}=\frac{3\pi}{\sqrt{2\mu}\,r_e\sqrt{a_0}}\left(3a_2-\frac{7a_1^2}{4}\right)
=\frac{6\pi B_e}{\hbar\omega}\left(3a_2-\frac{7a_1^2}{4}\right),
\]

where \(\sqrt{2\mu}\,r_e\sqrt{a_0}=\hbar\omega/(2B_e)\) was used. Divide the quantization condition by \(2\pi\hbar\). The new term becomes

\[
-\frac{\hbar}{48\pi}\frac{dK}{dE}=-\frac{B_e}{8\omega}\left(3a_2-\frac{7a_1^2}{4}\right),
\]

and the whole condition reads

\[
\frac{E}{\omega}+\frac{3c_3B_eE^2}{\omega^3}-\frac{B_e}{8\omega}\left(3a_2-\frac{7a_1^2}{4}\right)=n .
\]

Solving for \(E\) to order \(\hbar^2\) reproduces \(\omega n-\omega x\,n^2\) and adds the constant

\[
Y_{00}=\frac{B_e}{8}\left(3a_2-\frac{7a_1^2}{4}\right).
\]

## From the shape of the well to spectroscopic constants

The constant \(\omega x\) has already been expressed through \(a_1\) and \(a_2\). A second relation comes from \(\alpha\). To first order in the rotational energy,

\[
B_v=B_e\langle(1+x)^{-2}\rangle=B_e\left(1-2\langle x\rangle+3\langle x^2\rangle+\dots\right).
\]

In a stationary state the mean force is zero. To leading order this means \(2\langle x\rangle+3a_1\langle x^2\rangle=0\), so \(\langle x\rangle=-\tfrac32a_1\langle x^2\rangle\). The mean potential energy of a harmonic oscillator is half its total energy, so \(a_0\langle x^2\rangle=\omega n/2\) and \(\langle x^2\rangle=2B_en/\omega\). Therefore

\[
B_v=B_e+3B_e(1+a_1)\langle x^2\rangle=B_e+\frac{6B_e^2(1+a_1)}{\omega}\,n .
\]

Comparison with \(B_v=B_e-\alpha n\) gives

\[
\alpha=-\frac{6B_e^2(1+a_1)}{\omega},\qquad a_1=-1-\frac{\alpha\omega}{6B_e^2}.
\]

Now eliminate \(a_2\). The expression for \(\omega x\) gives \(3a_2=\tfrac{15}{4}a_1^2-2\omega x/B_e\), hence

\[
Y_{00}=\frac{B_e}{8}\left(\frac{15}{4}-\frac74\right)a_1^2-\frac{\omega x}{4}=\frac{B_ea_1^2-\omega x}{4}.
\]

Squaring \(a_1\) gives

\[
a_1^2=1+\frac{\alpha\omega}{3B_e^2}+\frac{(\alpha\omega)^2}{36B_e^4},
\]

and the requested result is

\[
Y_{00}=\frac{B_e}{4}+\frac{\alpha\omega}{12B_e}+\frac{(\alpha\omega)^2}{144B_e^3}-\frac{\omega x}{4}.
\]

The compact form \((B_ea_1^2-\omega x)/4\) shows what the constant measures. It compares \(B_ea_1^2\) with \(\omega x\). These two are not independent, because \(\omega x\) itself contains \(\tfrac{15}{8}B_ea_1^2\). In terms of the shape of the well, \(Y_{00}=\tfrac{B_e}{8}(3a_2-\tfrac74a_1^2)\) shows that at fixed \(a_2\) a larger cubic coefficient \(|a_1|\) lowers the constant, while at fixed \(a_1\) a larger \(a_2\) raises it. For a Morse potential \(D(1-e^{-bx})^2\), expansion gives \(a_1=-b\) and \(a_2=7b^2/12\). Then \(\omega x=B_eb^2(\tfrac{15}{8}-\tfrac78)=B_eb^2=B_ea_1^2\), and \(Y_{00}\) vanishes at this order. A nonzero leading \(Y_{00}\) thus signals a departure from the Morse relation between cubic and quartic anharmonicity. It is positive when \(\omega x<B_ea_1^2\).

## The share in H\(_2\)

The potential described above, with the nuclear reduced mass, gives

- \(B_e=60.69\) cm\(^{-1}\) and \(\omega=4410.58\) cm\(^{-1}\);
- \(\alpha=3.077\) cm\(^{-1}\) and \(\omega x=124.09\) cm\(^{-1}\).

These constants are calculated from the derivatives of the potential at its minimum. The four terms, in cm\(^{-1}\), are

\[
\frac{60.69}{4}=15.17,\qquad \frac{3.077\times4410.58}{12\times60.69}=18.63,
\]

\[
\frac{(3.077\times4410.58)^2}{144\times60.69^3}=5.72,\qquad -\frac{124.09}{4}=-31.02 .
\]

Their sum is

\[
Y_{00}=15.17+18.63+5.72-31.02=8.50\ \text{cm}^{-1},
\]

or about 1.05 meV. Relative to the directly computed zero-point energy, the share is

\[
\frac{8.50}{2182.66}=0.39\%.
\]

The digits shown are meaningful for comparisons within this one potential. They are not a claim of accuracy for the real molecule: only one finite basis is used, convergence with the basis is not shown, and the corrections named at the start are absent. Because the four terms largely cancel, a 1% change in \(\omega x\) or in \(\alpha\) moves \(Y_{00}\) by about 0.3 cm\(^{-1}\), so even the tenths of a wavenumber and the second digit of the share belong to this basis only. For the real molecule the share should be read as roughly 0.4%.

Adding the constant to the tempting answer gives \(2174.26+8.50=2182.77\) cm\(^{-1}\), from unrounded values. This exceeds the direct result by 0.11 cm\(^{-1}\). Solving the second-order quantization condition by contour integration, without expanding it in small \(E\), gives 2182.66 cm\(^{-1}\), in agreement with the direct result to the digits shown. In this example the remaining 0.11 cm\(^{-1}\) therefore comes almost entirely from truncating the expansion about the minimum. The first-order condition solved in the same unexpanded way gives 2174.47 cm\(^{-1}\), so better integration does not repair the tempting solution.

## How far the formula can be trusted

Each further order in \(\hbar\) brings a factor \(B_e/\omega\), here about 0.014. The next contributions to the zero-point energy are of order \(B_e^2/\omega\), multiplied by a coefficient that depends on the shape of the well, so a small ratio alone does not guarantee accuracy. For the H\(_2\) potential the remainder of \(-0.11\) cm\(^{-1}\) is about \(-0.13\,B_e^2/\omega\). For a Lennard-Jones 12-6 well, with \(a_1=-7\), \(a_2=371/12\) and \(Y_{00}=0.875\,B_e\), the coefficient is close to 48. At the same \(B_e/\omega\) as in H\(_2\), \(G(0)-\omega/2+\omega x/4\) is then \(1.55\,B_e\), and the leading constant accounts for little more than half of it.

The order counting can be checked by multiplying the mass by a factor \(s\) in the unchanged potential. Then \(\omega\propto s^{-1/2}\), while \(B_e\), \(\omega x\) and \(Y_{00}\) scale as \(1/s\). The quantity \(s[G(0)-\omega/2+\omega x/4]\), with \(\omega\) and \(\omega x\) taken at the scaled mass, should approach the \(Y_{00}\) of H\(_2\), with an error falling as \(s^{-1/2}\). It is 8.39, 8.45, 8.48, 8.49 and 8.50 cm\(^{-1}\) for \(s=1,4,16,64,256\), and extrapolation gives 8.50 cm\(^{-1}\). The share of the zero-point energy falls from 0.39% at \(s=1\) to 0.19% at \(s=4\), close to the factor of two expected from \(Y_{00}/\omega\propto s^{-1/2}\).

The cancellation among the four terms calls for care with the input. At fixed values of the other constants, a relative change \(\epsilon\) in \(\alpha\) changes \(Y_{00}\) by \((18.63+2\times5.72)\,\epsilon=30.07\,\epsilon\) cm\(^{-1}\) to first order. A 1% error in \(\alpha\) thus becomes an error of about 0.30 cm\(^{-1}\), or 3.5% of \(Y_{00}\).

Constants fitted to levels also differ from the leading-order constants by higher-order terms. Here that matters little: constants from polynomials through the computed values for \(v=0\) to 5 give 8.53 cm\(^{-1}\) in the formula, instead of 8.50. The constant term of the energy polynomial itself, its value at \(v=-\tfrac12\), is 8.52 cm\(^{-1}\).

That last number was available because the computed energies are measured from the potential minimum. Vibrational transition energies are differences \(G(v')-G(v)\), from which \(Y_{00}\) cancels. It remains in the zero-point energy, and hence in the step from the depth of the well to the dissociation energy of the lowest level: omitting it from \(G(0)\) raises that dissociation energy by 8.5 cm\(^{-1}\) and leaves it about 8.4 cm\(^{-1}\) above the directly computed value in this potential. The numerical check accompanying this text tests the formula, its heavy-mass limits and the Morse case.

## Computed results

```
H2, full CI, cc-pVTZ; nuclear reduced mass
reduced mass                     918.0763 electron masses
equilibrium distance re          1.40335 bohr
energy at minimum                -1.172337 hartree
a1                               -1.61399 (no unit)
a2                               1.89312 (no unit)
B                                60.6934 cm^-1
w                                4410.5751 cm^-1
alpha                            3.0768 cm^-1
wx                               124.0949 cm^-1
term B/4                         15.1733 cm^-1
term alpha w/(12 B)              18.6325 cm^-1
term (alpha w)^2/(144 B^3)       5.7201 cm^-1
term -wx/4                       -31.0237 cm^-1
Y00, sum of four terms           8.5022 cm^-1
Y00, sum of four terms           1.05414 meV
zero-point energy, direct        2182.6561 cm^-1
share Y00/zero-point energy      0.3895 percent
w/2                              2205.2876 cm^-1
w/2 - wx/4                       2174.2639 cm^-1
w/2 - wx/4 + Y00                 2182.7661 cm^-1
first-order WKB, v=0             2174.4734 cm^-1
second-order WKB, v=0            2182.6564 cm^-1
Polynomial through levels v=0..5 of H2
fitted Y00                       8.5236 cm^-1
fitted Y10                       4409.8826 cm^-1
fitted Y20                       -124.0580 cm^-1
fitted Y30                       1.6962 cm^-1
fitted B                         60.6861 cm^-1
fitted alpha                     3.0791 cm^-1
four-term formula, fitted input  8.5316 cm^-1
Mass factor s; s*(E0 - w/2 + wx/4) in cm^-1; Y00/E0 in percent
s=1    8.3922 cm^-1  0.3895 percent
s=4    8.4526 cm^-1  0.1938 percent
s=16   8.4792 cm^-1  0.0966 percent
s=64   8.4912 cm^-1  0.0483 percent
s=256  8.4969 cm^-1  0.0241 percent
heavy-mass limit of Y00          8.5025 cm^-1
heavy-mass limit of wx           124.0822 cm^-1
heavy-mass limit of alpha        3.0767 cm^-1
Morse constant term, numerical   1.6e-05 cm^-1
```
